# Harrison's Tight-Binding Valence Edge and the Natural Band Offset, part 2

We seek the valence offset between two zincblende semiconductors, a channel A and a barrier B, and what it means for hole leakage. Energies are in eV and lengths in nm, with $\hbar^2/m=0.0762\ \mathrm{eV\,nm^2}$ and $m$ the free-electron mass.

The model has one s and three p orbitals per atom, nearest-neighbour coupling and free-atom levels on a common vacuum zero. Cation and anion p energies are $\varepsilon_c\ge\varepsilon_a$, with mean $\bar\varepsilon$ and half-difference $h$. The bond length is $d$, the cube edge $a=4d/\sqrt3$, and $\mathbf n$ the unit vector from a cation to a neighbouring anion. $V_{pp\sigma}$ and $V_{pp\pi}$ couple p orbitals along and across a bond; their fitted values are $3.24$ and $-0.81$ times $\hbar^2/(md^2)$. Cation $p_i$ and anion $p_j$ couple by

$$T_{ij}=V_{pp\pi}\,\delta_{ij}+(V_{pp\sigma}-V_{pp\pi})\,n_in_j. \tag{1}$$

At the zone centre $\Gamma$, the sum over four neighbours is

$$V=\sum T_{xx}=4V_{pp\pi}+\tfrac43(V_{pp\sigma}-V_{pp\pi})=\tfrac43V_{pp\sigma}+\tfrac83V_{pp\pi}, \tag{2}$$

or $V=\eta\hbar^2/(md^2)$ with $\eta=2.16$. The p levels $E$ obey

$$(\varepsilon_c-E)(\varepsilon_a-E)=V^2. \tag{3}$$

The lower root, threefold, is the valence edge:

$$\boxed{E_v=\frac{\varepsilon_c+\varepsilon_a}2-\sqrt{\left(\frac{\varepsilon_c-\varepsilon_a}2\right)^2+V^2}} \tag{4}$$

With $S=\sqrt{h^2+V^2}$, $\alpha=h/S$, and $w_a$, $w_c$ the edge state's weights on anion and cation,

$$\frac{\partial E_v}{\partial\varepsilon_a}=\frac12+\frac\alpha2=w_a,\qquad \frac{\partial E_v}{\partial\varepsilon_c}=\frac12-\frac\alpha2=w_c. \tag{6}$$

$$\frac{\partial E_v}{\partial\ln d}=-\frac VS(-2V)=\frac{2V^2}S. \tag{9}$$

Without a potential step at the junction, the natural offset is

$$\Delta E_v=E_v(A)-E_v(B)=(\bar\varepsilon_A-\bar\varepsilon_B)+(S_B-S_A). \tag{10}$$

A positive value is a barrier for holes entering B from A.

The example uses these rough levels (the "levels of Section 9"), with $d=0.245$ nm and $V=2.742$ eV for both:

| | $\varepsilon_c$ | $\varepsilon_a$ | s levels, cation and anion | $\bar\varepsilon$ | $S$ | $E_v$ |
|---|---|---|---|---|---|---|
| A | −5.5 | −9.0 | −11.5, −18.5 | −7.250 | 3.253 | −10.503 |
| B | −3.5 | −10.5 | −8.0, −21.0 | −7.000 | 4.446 | −11.446 |

Hence $\Delta E_v=0.943$ eV. In B, $w_a=0.894$. The eight-orbital model adds s-s and s-p coefficients $-1.40$ and $1.84$. Rough gaps of 1.4 eV (A) and 2.7 eV (B), supplied separately, give a conduction step of 0.357 eV.

### 12. Transitivity and what it does not prove

For three compounds, (10) gives

$$[E_v(A)-E_v(B)]+[E_v(B)-E_v(C)]=E_v(A)-E_v(C).$$

Natural offsets add in this way because each is a difference of bulk numbers. The converse is weaker. Suppose that each junction adds a step of the form $D_{AB}=f_B-f_A$, where $f$ is some property of the bulk compound. The steps then also add, and the total offsets remain transitive. Additive offsets are thus compatible with interface dipoles. A failure of additivity, on the other hand, would show that at least one junction has a contribution which is not a difference of bulk properties.

### 13. Why the interface bond drops out

Equation (10) contains nothing about the bonds across the junction. That this is consistent can be seen in a part of the junction problem that reduces to one dimension.

Stack the crystal along $z$, with alternating cation and anion planes and a common lattice in the plane. Consider states with zero in-plane wavevector. A cation has two anion neighbours in the plane above, along $(1,1,1)/\sqrt3$ and $(-1,-1,1)/\sqrt3$. The other two lie in the plane below, along $(1,-1,-1)/\sqrt3$ and $(-1,1,-1)/\sqrt3$. Take the p orbital along $\mathbf e=(1,1,0)/\sqrt2$.

For the upper bonds $\mathbf n\cdot\mathbf e=\pm\sqrt{2/3}$, and therefore

$$\sum_{\text{up}}\mathbf n\,(\mathbf n\cdot\mathbf e)=\sqrt{\tfrac23}\,\frac{(1,1,1)-(-1,-1,1)}{\sqrt3}=\frac{\sqrt2}3(2,2,0)=\frac43\,\mathbf e.$$

The result is parallel to $\mathbf e$, so this orbital does not mix with the other p orbitals. It does not couple to s either, because the two values of $\mathbf n\cdot\mathbf e$ cancel. For the lower bonds $\mathbf n\cdot\mathbf e=0$. By (1), the couplings to the planes above and below are

$$t_u=2V_{pp\pi}+\tfrac43(V_{pp\sigma}-V_{pp\pi})=\tfrac43V_{pp\sigma}+\tfrac23V_{pp\pi},\qquad t_d=2V_{pp\pi}. \tag{13}$$

Their sum is $V$, as it must be. The orbital forms a chain with alternating levels $\varepsilon_c,\varepsilon_a$ and alternating couplings $t_u,t_d$.

In a uniform chain let the phase advance by $\theta$ from one cell to the next. The coupling $V$ in (3) is replaced by $t_u+t_de^{-i\theta}$, and $V^2$ by its squared modulus:

$$(\varepsilon_c-E)(\varepsilon_a-E)=t_u^2+t_d^2+2t_ut_d\cos\theta=V^2-2t_ut_d(1-\cos\theta). \tag{14}$$

With the fitted coefficients $t_u>0$ and $t_d<0$, so $-2t_ut_d$ is positive. The right side is smallest at $\theta=0$, where it equals $V^2$. The band top is therefore $E_v$.

Now let $E$ lie above $E_v$ but below the upper band. The left side of (14) is then smaller than $V^2$, and no real $\theta$ satisfies the equation. Put $\theta=iq$ with real $q$, so that $\cos\theta=\cosh q>1$. The right side becomes $V^2+2t_ut_d(\cosh q-1)$, which falls without limit as $q$ grows, because $t_ut_d<0$. A solution exists, and its amplitude changes by $e^{-q}$ per cell. A state with energy between $E_v(B)$ and $E_v(A)$ can propagate in A, but it dies away inside B. The interface bond affects the amplitude with which the decay begins. It does not affect $q$, which belongs to bulk B.

A chain of 300 cells of A joined to 300 cells of B shows the same. Call a state "deep" in one material if more than 5 % of its weight lies in the middle third of that side. The highest valence states that are deep in A and in B differ by 0.943 eV. Halving the coupling across the interface leaves this figure at 0.943 eV. For this orbital the interface bond is the weak coupling $t_d$. For the orbital along $(1,-1,0)/\sqrt2$ the two couplings change places, and the interface bond is the strong one. The offset between deep states is again 0.943 eV, but halving that bond binds a state at the interface at $-9.63$ eV, in the gap above $E_v(A)$. A changed interface bond can thus create interface states even though it leaves the bulk edges in place. The atomic levels were held fixed in the comparison. In a real junction a changed bond also rearranges charge, and charge can shift all the levels on one side.

### 14. The potential step that changes the offset

Let the interface carry two sheets of charge, $+\sigma$ and $-\sigma$ per area, a distance $w$ apart. Gauss's law gives a field $\sigma/\epsilon_0$ between them and none outside. The potential energy of an electron therefore differs between the two interiors by $e\sigma w/\epsilon_0$, however far from the interface one looks. Here $\sigma$ is the total charge, including the polarization of the material. Let $D$ be the resulting rise of electron energy in A relative to B. Every level in A moves by $D$ relative to B, so

$$\Delta E_v^{\text{junction}}=E_v(A)-E_v(B)+D. \tag{15}$$

One estimate of $D$ uses hybrid levels. An $sp^3$ hybrid is one quarter s and three quarters p, and its energy is $(\varepsilon_s+3\varepsilon_p)/4$. Average this over cation and anion. If the average is higher in B than in A, assume that electrons shift from B towards A. The A side then becomes negative, and its electron levels rise. In the limit of complete response this continues until the average hybrids agree. That they are the levels to be aligned is a model assumption.

For A the mean s level is $-15.0$ eV, and for B it is $-14.5$ eV. The averages are

$$\frac{-15.0+3(-7.25)}4=-9.188\ \mathrm{eV},\qquad \frac{-14.5+3(-7.00)}4=-8.875\ \mathrm{eV}.$$

Hence $D=+0.31$ eV, and the offset would rise from 0.94 to 1.26 eV. An incomplete response gives a value in between. The size and even the sign of this $D$ depend on the s levels, which the valence edge does not constrain. With the levels of Section 9 the eight-orbital model gives gaps of 3.4 eV for A and 6.6 eV for B, far above the rough values of 1.4 and 2.7 eV. Lowering the cation s level of B to $-12.87$ eV, which brings its model gap to 2.7 eV, changes $D$ to $-0.30$ eV. Lowering also that of A to $-14.48$ eV, for a gap of 1.4 eV, gives $D=+0.08$ eV. The figure of 0.31 eV therefore indicates the scale of a possible step and does not fix its sign. The step at complete response is a difference of bulk properties, so by Section 12 it would leave the offsets transitive. For an incomplete response this remains true if the same fraction applies to every pair of compounds.

### 15. Other omissions, sized for the example

**Atomic levels.** Raising the barrier's anion level by 0.5 eV changes the offset by $-0.44$ eV. Equation (6) explains the size: $0.894\times0.5=0.447$ eV, with a small correction because the weight itself changes. An error in the barrier's anion level passes almost undiminished into the offset.

**Coupling coefficient.** Raising $\eta$ by 10 % in both compounds changes the offset by $-0.06$ eV. A larger $V$ lowers both edges, at the rate $V/S$. This rate is greater in A, where $S$ is smaller, so the edges approach each other. A larger change of the coefficient matters more: $\eta=1.28$ would give an offset of 1.22 eV.

**Spin-orbit coupling.** For a p shell with coupling $\lambda\,\mathbf L\cdot\mathbf S$, use $\mathbf L\cdot\mathbf S=\tfrac12[j(j+1)-2-\tfrac34]$. This is $\tfrac12$ for $j=\tfrac32$ and $-1$ for $j=\tfrac12$. The splitting is $\tfrac32\lambda$ and the top rises by $\tfrac12\lambda$, one third of it. Apply this to the threefold edge with rough splittings of 0.35 eV in A and 0.40 eV in B. The offset changes by $(0.35-0.40)/3=-0.017$ eV.

**Cation d states.** The four neighbours of an atom in zincblende do not map onto each other under inversion through that atom. Filled cation d states can therefore mix with the p edge at $\Gamma$ and push it up. Let a d level lie a depth $\Delta$ below the edge, with coupling $g$. The two-level equation $x(x+\Delta)=g^2$ gives the upward shift

$$x=-\frac\Delta2+\sqrt{\frac{\Delta^2}4+g^2}.$$

With an assumed $g=1$ eV and rough depths of 16 eV in A and 8 eV in B, the edge of B rises more, and the offset changes by $-0.06$ eV. The shift goes nearly as $g^2$ when $g\ll\Delta$, so this number is no better than the assumed coupling.

**Strain.** Let the barrier be compressed by 0.3 % in the plane and extended by 0.36 % along the normal. The offset then changes by $-0.016$ eV, so the highest valence level of B rises. The average strain is $(-0.3-0.3+0.36)/3=-0.08$ %. By (9), with the coefficient 3.382 eV, it would lower the edge by about 0.003 eV. The rise therefore comes from the splitting of the threefold level under unequal strain: the two in-plane p states rise by 0.016 eV and the $p_z$ state falls by 0.040 eV. This splitting corresponds to a shear deformation potential of about $-2.8$ eV, more than twice the value of roughly $-1.2$ eV usually quoted for ZnSe, so the model overstates the effect.

For changes of the size chosen here, the anion level, the dipole and the choice between $\eta=2.16$ and $\eta=1.28$ have the largest effects, about 0.3 to 0.4 eV each. The model's natural offset is about 0.9 eV, and uncertain atomic levels can change it by several tenths of an eV. In a real junction the dipole adds a further uncertainty of similar size.

### 16. What the barrier means for hole leakage

Two factors show how the offset enters a leakage estimate. They are not currents, since each would need its own prefactor.

At 300 K, $kT=0.02585$ eV. The thermal factor for reaching the top of the barrier is

$$e^{-\Delta E_v/kT}=1.4\times10^{-16}.$$

A change of 0.1 eV in the offset alters it by a factor of 48.

For tunnelling at zero field, take a barrier 3 nm thick with a rough hole mass $m^*=0.6\,m$. A hole at the valence edge of A decays in B as $e^{-\kappa z}$, with

$$\kappa=\frac{\sqrt{2m^*\Delta E_v}}\hbar=\sqrt{\frac{2\times0.6\times0.943}{0.0762}}=3.85\ \mathrm{nm^{-1}}.$$

The probability factor is $e^{-2\kappa\times3\,\mathrm{nm}}=9\times10^{-11}$, much larger than the thermal factor. For this thickness and mass the height of the barrier alone does not suppress leakage as far as the thermal factor suggests. Thickness matters as well.

A step of $+0.31$ eV, the first estimate of Section 14, would raise the barrier to 1.256 eV and multiply $\kappa$ by $\sqrt{1.256/0.943}=1.154$. With this parabolic mass the exponent would grow from 23.1 to about 26.7, and tunnelling would fall by a factor of roughly 35. A gate field acts in the other direction. At 1 MV/cm, which is 0.1 V/nm, the band edge tilts by 0.3 eV across 3 nm, so the zero-field factor is too small for holes driven into the barrier. The single parabolic mass is a further simplification, because the states lie well inside the gap of B. Equation (14) gives a second estimate, for the orbital chain of Section 13. For B at the energy $E_v(A)$ it gives $\cosh q=1.38$, or $q=0.846$ per cell. A cell has height $a/2=0.283$ nm, so $\kappa=2.99\ \mathrm{nm^{-1}}$ and the tunnelling factor is $1.6\times10^{-8}$, more than a hundred times the parabolic estimate. Most of this difference comes from the mass. For small $\theta$ the band of (14) in B has the mass $0.43\,m$, and a parabola with that mass would already give a factor of $3\times10^{-9}$. The remaining factor of about 5 comes from the non-parabolic form of the band. For this chain the dipole reduces tunnelling by a factor of about 9 instead of 35.

Neither estimate includes the states built from s and $p_z$ orbitals, whose decay depends on the gap. With the levels of Section 9 the eight-orbital model gives B a gap of 6.6 eV at $\Gamma$, far above the rough value of 2.7 eV. If the cation s level of B is lowered to $-12.87$ eV, the model gap becomes 2.7 eV. The slowest decay constant is then $1.87\ \mathrm{nm^{-1}}$, and the tunnelling factor is $1.4\times10^{-5}$. The tunnelling factor is therefore uncertain by several powers of ten, although all these estimates lie far above the thermal factor.

### 17. The model beside a real gate stack

The parameters lie in the regime of a GaAs channel under a thin ZnSe layer, which could separate the channel from a high-k oxide. The bond lengths, gaps and small misfit are close to typical for this pair. The atomic levels are less certain, because they depend on how the atom is calculated. Measured valence offsets for this pair are roughly 1 eV and vary by several tenths of an eV with the preparation of the interface. The agreement with 0.94 eV is reasonable, but given the sensitivities above it does not establish the accuracy of the formula.

The assumption that such a junction breaks most clearly is the absence of an interface dipole. Give each atom's valence electrons equally to its four bonds. A Ga–As bond receives $\tfrac34+\tfrac54=2$ electrons, and a Zn–Se bond receives $\tfrac24+\tfrac64=2$. Across the interface a Ga–Se bond receives $\tfrac34+\tfrac64=\tfrac94$, and a Zn–As bond $\tfrac24+\tfrac54=\tfrac74$. An abrupt (001) interface with one kind of bond is therefore charged. Atomic mixing can balance the two kinds, and the arrangement of the mixed planes sets the dipole. This can move the offset by several tenths of an eV, comparable with the step estimated in Section 14.

In this model the conduction step is 0.36 eV, much less than the hole barrier. If electrons must also be blocked, the oxide above the selenide has to do most of the work. Equation (4) should not be used to place the edge of that oxide when its atoms are not tetrahedrally coordinated or when cation d states take a substantial part in its bonding, as in HfO₂. In HfO₂ the four-neighbour sum in (2) and the restriction to two p levels both fail, and the lineup needs a calculation that includes the actual structure and orbitals.

The main inputs and intermediate values of the example are collected in the numerical output below.

## Computed results

```
hbar^2/m = 0.07620 eV nm^2
eta = 4/3*(3.24) + 8/3*(-0.81) = 2.16
s coefficients: ss sigma -1.40, sp sigma 1.84
p-band width, fit: 3.240 hbar^2/(m d^2)
p-band width, free electrons: 3.701 hbar^2/(m d^2)
channel A: p levels cation -5.5, anion -9.0 eV
channel A: s levels cation -11.5, anion -18.5 eV
channel A: bond length 0.245 nm
channel A: mean p level -7.250 eV, h = 1.750 eV
channel A: V = 2.742 eV, sqrt(h^2+V^2) = 3.253 eV
channel A: E_v formula -10.503 eV, diagonalized -10.503 eV
channel A: polarity 0.538, anion weight 0.769
channel A: dE_v/dln(d) = 4.623 eV
barrier B: p levels cation -3.5, anion -10.5 eV
barrier B: s levels cation -8.0, anion -21.0 eV
barrier B: bond length 0.245 nm
barrier B: mean p level -7.000 eV, h = 3.500 eV
barrier B: V = 2.742 eV, sqrt(h^2+V^2) = 4.446 eV
barrier B: E_v formula -11.446 eV, diagonalized -11.446 eV
barrier B: polarity 0.787, anion weight 0.894
barrier B: dE_v/dln(d) = 3.382 eV
natural valence offset A-B = 0.943 eV = 1.511e-19 J
  part from mean p levels = -0.250 eV
  part from bond terms = 1.193 eV
junction chain offset, full interface bond = 0.943 eV
junction chain offset, halved interface bond = 0.943 eV
rough gaps A, B = 1.4, 2.7 eV
conduction step = 0.357 eV
average hybrid levels A, B = -9.188, -8.875 eV
offset change, hybrid-aligning dipole = +0.312 eV
offset with that dipole = 1.256 eV
rough spin-orbit splittings A, B = 0.35, 0.40 eV
offset change, spin-orbit = -0.017 eV
assumed p-d coupling 1.0 eV, depths 16, 8 eV
offset change, cation d repulsion = -0.061 eV
barrier in-plane strain -0.3 %, normal 0.36 %
offset change, strained barrier = -0.0159 eV
offset change, eta raised 10 % = -0.060 eV
offset change, barrier anion level +0.5 eV = -0.444 eV
kT at 300 K = 0.02585 eV
Boltzmann factor exp(-offset/kT) = 1.4e-16
Boltzmann factor ratio per 0.1 eV = 47.9
hole mass 0.6 m_e, barrier width 3.0 nm
decay constant = 3.85 1/nm
zero-field tunnelling factor = 9.0e-11
```
